# When the polarization quantum is 2eR/V and when it is eR/V: a numerical check

```python
"""Polarization branches of an insulator with doubly occupied bands.

Result under test: P is defined modulo g*e*R/V, g = gcd(2, Z_1, Z_2, ...),
where Z_i are ionic charges; electrons alone give the spacing 2*e*R/V.
Model: two-site chain, lattice constant a = 1, sites A at 0 and B at TAU.
  v, w : hopping inside / between cells (eV);  +D, -D : energies of A, B (eV)
  theta : path parameter;  x : Wannier centre of one spin in units of a
  Chain polarization and end charge are in units of e (so e*R/V -> 1).
Time is in units of hbar/eV.
"""
import itertools
import math
import numpy as np
from scipy import constants
from pyscf import gto
from pyscf.data import elements

TAU = 0.5
T_HOP, D_HOP, D_SITE = 1.0, 0.5, 1.0
SITES = np.array([0.0, TAU])


def parameters(theta):
    return (T_HOP + D_HOP * np.cos(theta), T_HOP - D_HOP * np.cos(theta),
            D_SITE * np.sin(theta))


def coupling(k, v, w):
    """Bloch matrix element A-B and its k derivative."""
    inside = -v * np.exp(1j * k * TAU)
    between = -w * np.exp(-1j * k * (1 - TAU))
    return inside + between, 1j * TAU * inside - 1j * (1 - TAU) * between


def fold(value, spacing):
    """Representative of smallest magnitude modulo spacing."""
    return value - spacing * np.round(value / spacing)


def lower_state(k, theta):
    """Occupied state, smooth and Bloch periodic in k when D > 0."""
    v, w, D = parameters(theta)
    assert D > 0
    h, _ = coupling(k, v, w)
    energy = np.sqrt(D**2 + abs(h)**2)
    u = np.array([-h / (D + energy), np.ones_like(h)]) * np.exp(-1j * k * TAU)
    return u / np.sqrt(np.sum(abs(u)**2, axis=0))


def centre_from_phase(theta, winding, n=800):
    k = np.linspace(0, 2 * np.pi, n + 1)
    u = lower_state(k, theta) * np.exp(-1j * k * winding)
    links = np.sum(u[:, :-1].conj() * u[:, 1:], axis=0)
    return -np.sum(np.angle(links)) / (2 * np.pi)


def centre_from_wannier(theta, winding, n=400):
    k = 2 * np.pi * np.arange(n) / n
    u = lower_state(k, theta) * np.exp(-1j * k * winding)
    cells = np.arange(-n // 2, n // 2)
    centre, norm = 0.0, 0.0
    for j in range(2):
        x = cells + SITES[j]
        amplitude = np.exp(1j * np.outer(x, k)) @ u[j] / n
        centre += np.sum(x * abs(amplitude)**2)
        norm += np.sum(abs(amplitude)**2)
    assert abs(norm - 1) < 1e-10
    return centre


def centre_endpoint(theta, n=800):
    """Closed-loop Berry phase from numerical eigenvectors: x modulo 1."""
    v, w, D = parameters(theta)
    k = 2 * np.pi * np.arange(n) / n
    h, _ = coupling(k, v, w)
    H = np.zeros((n, 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = D, -D
    H[:, 0, 1], H[:, 1, 0] = h, h.conj()
    u = np.linalg.eigh(H)[1][:, :, 0]
    last = np.exp(-2j * np.pi * SITES) * u[0]
    u = np.vstack([u, last])
    links = np.sum(u[:-1].conj() * u[1:], axis=1)
    return -np.angle(np.prod(links / abs(links))) / (2 * np.pi)


def transported(theta0, theta1, duration, dt=0.05, nk=80):
    """Displacement of one spin's electron from the time-dependent current."""
    k = 2 * np.pi * np.arange(nk) / nk
    a, b = lower_state(k, theta0)
    steps = int(round(duration / dt))

    def path(s):
        return theta0 + (theta1 - theta0) * (s - np.sin(2*np.pi*s) / (2*np.pi))

    shift = 0.0
    for i in range(steps):
        v, w, D = parameters(path((i + 0.5) / steps))
        h, _ = coupling(k, v, w)
        energy = np.sqrt(D**2 + abs(h)**2)
        c, s = np.cos(energy * dt), -1j * np.sin(energy * dt) / energy
        a, b = c*a + s*(D*a + h*b), c*b + s*(h.conj()*a - D*b)
        v, w, D = parameters(path((i + 1) / steps))
        _, dh = coupling(k, v, w)
        shift += dt * np.mean(2 * np.real(a.conj() * dh * b))
    return shift


def end_charge(theta, charges, drop_last=False, end_energy=0.0, cells=60):
    """Macroscopic charge at the right end of an open, pair-filled chain."""
    v, w, D = parameters(theta)
    n = 2 * cells - int(drop_last)
    site = np.arange(n)
    x = site // 2 + SITES[site % 2]
    energies = np.where(site % 2 == 0, D, -D).astype(float)
    energies[-1] += end_energy
    hops = np.where(site[:-1] % 2 == 0, -v, -w)
    H = np.diag(energies) + np.diag(hops, 1) + np.diag(hops, -1)
    E, psi = np.linalg.eigh(H)
    assert np.min(abs(E)) > 0.05          # no level at the Fermi energy
    electrons = 2 * np.sum(psi[:, E < 0]**2, axis=1)
    q = np.array(charges)[site % 2] - electrons
    result = [np.sum(q * np.clip(x - x0, 0, 1)) for x0 in (29.8, 30.3)]
    assert abs(result[0] - result[1]) < 1e-6   # independent of the cut
    return result[0]


def smallest_relabelling(charges):
    """Smallest positive 2m + sum Z_i n_i by explicit enumeration."""
    best = 10**6
    for shifts in itertools.product((-1, 0, 1), repeat=len(charges)):
        ionic = sum(z * n for z, n in zip(charges, shifts))
        for m in range(-100, 101):
            value = ionic + 2 * m
            if 0 < value < best:
                best = value
    return best


# Cell and units
a_len, area = 4.0, 16.0                                   # angstrom, angstrom^2
quantum = constants.e / (area * 1e-20) * 100              # microC/cm^2
print(f"hopping t, modulation d, site energy D: {T_HOP}, {D_HOP}, {D_SITE} eV")
print(f"lattice constant {a_len} angstrom, cross-section {area} angstrom^2")
print(f"cell volume V = {a_len * area:.1f} angstrom^3")
print(f"eR/V  = {quantum:.2f} microC/cm^2")
print(f"2eR/V = {2 * quantum:.2f} microC/cm^2")

# Gauge winding moves the Wannier centre by whole cells
start, stop = 0.1 * np.pi, 0.9 * np.pi
for name, theta in (("start", start), ("end", stop)):
    v, w, D = parameters(theta)
    print(f"{name} of path: v={v:.4f}, w={w:.4f}, D={D:.4f} eV")
for m in (0, 1):
    phase, real = centre_from_phase(start, m), centre_from_wannier(start, m)
    assert abs(phase - real) < 1e-4
    print(f"start, winding {m}: x from phase {phase:.4f}, "
          f"from Wannier function {real:.4f} (units a)")
jump = -2 * (centre_from_wannier(start, 1) - centre_from_wannier(start, 0))
assert abs(jump + 2) < 1e-8
print(f"change of electronic P per winding: {jump:.4f} eR/V")

# Path with fixed ions: integrated current against endpoint phases
duration = 200.0
femto = constants.hbar / constants.e * 1e15
true_change = -2 * transported(start, stop, duration)
x0, x1 = centre_endpoint(start), centre_endpoint(stop)
raw = -2 * (x1 - x0)
mod2, mod1 = fold(raw, 2), fold(raw, 1)
assert abs(mod2 - true_change) < 2e-3
assert abs(mod1 - true_change) > 0.5 and mod1 * true_change < 0
print(f"duration of slow change: {duration * femto:.1f} fs")
print(f"endpoint centres modulo a: {x0:.4f}, {x1:.4f} (units a)")
for name, value in (("raw endpoint difference", raw),
                    ("reduced modulo 2eR/V", mod2),
                    ("reduced modulo eR/V", mod1),
                    ("integrated current", true_change)):
    print(f"Delta P, {name}: {value:.4f} eR/V = "
          f"{value * quantum:.2f} microC/cm^2")

# Closed cycles: both spins together, then one spin alone
cycle = transported(start, start + 2 * np.pi, 2 * duration)
rest = transported(start, start, duration)
both, single = -2 * cycle, -(cycle + rest)
assert abs(both + 2) < 4e-3 and abs(single + 1) < 2e-3
print(f"closed cycle, both spins: Delta P = {both:.4f} eR/V")
print(f"closed cycle, one spin only: Delta P = {single:.4f} eR/V")

# End charges for three terminations and two sets of ionic charges
endings = (("last site B", {}), ("last site A", {"drop_last": True}),
           ("last site A lowered by 3 eV",
            {"drop_last": True, "end_energy": -3.0}))
for charges in ((2, 0), (1, 1)):
    g = math.gcd(2, *charges)
    P = float(np.dot(charges, SITES)) - 2 * x0
    print(f"ionic charges {charges}: bulk P = {P:.4f} e, g = {g}")
    offsets = []
    for name, options in endings:
        Q = end_charge(start, charges, **options)
        offsets.append(int(np.round(Q - P)))
        assert abs(fold(Q - P, g)) < 1e-3
        print(f"  {name}: end charge {Q:.4f} e, minus P: {Q - P:.3f} e")
    has_odd = any(n % 2 for n in offsets)
    assert has_odd == (g == 1) and len(set(offsets)) > 1

# Two symmetric insulators that reduction modulo e cannot tell apart
for name, theta, parity in (("pairs centred on B", 0.5 * np.pi, 1),
                            ("pairs centred on A", 1.5 * np.pi, 0)):
    P = -2 * centre_endpoint(theta)
    Q = end_charge(theta, (2, 0))
    assert abs(fold(P - parity, 2)) < 1e-4
    assert abs(fold(Q - parity, 2)) < 1e-4
    print(f"charges (2, 0), {name}: |P| mod 2e = {abs(fold(P, 2)):.3f} e, "
          f"|end charge| = {abs(Q):.3f} e")

# Real ionic charges: all-electron nuclei and effective cores
for formula, metals, expected in (("BaTiO3", ("Ba", "Ti"), 2),
                                  ("KNbO3", ("K", "Nb"), 1)):
    nuclei = [elements.charge(s) for s in metals]
    cores = [gto.basis.load_ecp("lanl2dz", s)[0] for s in metals]
    assert all(c > 0 and c % 2 == 0 for c in cores)
    oxygen = [elements.charge("O")] * 3
    effective = [z - c for z, c in zip(nuclei, cores)]
    found = [smallest_relabelling(z + oxygen) for z in (nuclei, effective)]
    assert found == [math.gcd(2, *nuclei, *oxygen)] * 2
    assert found[0] == expected
    print(f"{formula}: nuclei {nuclei + oxygen}, with cores "
          f"{effective + oxygen}, spacing {found[0]} and {found[1]} eR/V")

print("tests ok")
```

It prints:

```
hopping t, modulation d, site energy D: 1.0, 0.5, 1.0 eV
lattice constant 4.0 angstrom, cross-section 16.0 angstrom^2
cell volume V = 64.0 angstrom^3
eR/V  = 100.14 microC/cm^2
2eR/V = 200.27 microC/cm^2
start of path: v=1.4755, w=0.5245, D=0.3090 eV
end of path: v=0.5245, w=1.4755, D=0.3090 eV
start, winding 0: x from phase 0.3097, from Wannier function 0.3097 (units a)
start, winding 1: x from phase 1.3097, from Wannier function 1.3097 (units a)
change of electronic P per winding: -2.0000 eR/V
duration of slow change: 131.6 fs
endpoint centres modulo a: 0.3097, -0.3097 (units a)
Delta P, raw endpoint difference: 1.2390 eR/V = 124.07 microC/cm^2
Delta P, reduced modulo 2eR/V: -0.7610 eR/V = -76.20 microC/cm^2
Delta P, reduced modulo eR/V: 0.2390 eR/V = 23.93 microC/cm^2
Delta P, integrated current: -0.7600 eR/V = -76.10 microC/cm^2
closed cycle, both spins: Delta P = -1.9972 eR/V
closed cycle, one spin only: Delta P = -0.9986 eR/V
ionic charges (2, 0): bulk P = -0.6195 e, g = 2
  last site B: end charge -0.6195 e, minus P: 0.000 e
  last site A: end charge 1.3805 e, minus P: 2.000 e
  last site A lowered by 3 eV: end charge -0.6195 e, minus P: 0.000 e
ionic charges (1, 1): bulk P = -0.1195 e, g = 1
  last site B: end charge -0.1195 e, minus P: 0.000 e
  last site A: end charge 0.8805 e, minus P: 1.000 e
  last site A lowered by 3 eV: end charge -1.1195 e, minus P: -1.000 e
charges (2, 0), pairs centred on B: |P| mod 2e = 1.000 e, |end charge| = 1.000 e
charges (2, 0), pairs centred on A: |P| mod 2e = 0.000 e, |end charge| = 0.000 e
BaTiO3: nuclei [56, 22, 8, 8, 8], with cores [10, 12, 8, 8, 8], spacing 2 and 2 eR/V
KNbO3: nuclei [19, 41, 8, 8, 8], with cores [9, 13, 8, 8, 8], spacing 1 and 1 eR/V
tests ok
```
